# Current Power Law for Breaking a Truncated Harmonic Bond: a numerical check

```python
# RESULT UNDER TEST
# A harmonic bond that breaks on reaching quantum number N, pumped by weak
# one-quantum electron excitation at zero temperature, breaks at the rate
#     R = N*gamma*(u/gamma)**N * (1 - C*u/gamma + ...),
#     u = (I/e)*f0*(1 - w/V),
#     C = (N-1)*(V+w)/(V-w) + (2N-1)/(N-1),
# so R is proportional to I**N at fixed bias and low current.
# I: current through the bond; w: vibrational quantum (eV); V: bias (V);
# f0: squared ratio of inelastic to elastic tunnelling amplitude;
# gamma: relaxation rate of the first excited level (1/s).
# Rates are in 1/s, energies in eV, currents in A inside the program.
import numpy as np
from mpmath import mp
from scipy.constants import e as CHARGE, k as BOLTZMANN
from scipy.linalg import expm

mp.dps = 250  # breaking rates can be over 100 decades below gamma

QUANTUM = 0.25
N_QUANTA = 12
BIAS = 2.0
F0 = 1.0e-3
LIFETIME = 100e-12
GAMMA = 1.0 / LIFETIME
CURRENT = 100e-9
USE_TEMPERATURE = 378.0
PATH_NM = 4.0
BOND_ENERGY = N_QUANTA * QUANTUM


def transition_rates(current, energy, strength, bound, temperature=0.0,
                     bias=BIAS):
    """Rates from each bound level (row) to every level (column).

    strength is the squared coordinate matrix element relative to 0-1.
    """
    gap = energy[None, :] - energy[:bound, None]
    size = np.where(gap == 0, 1.0, np.abs(gap))
    window = np.maximum(0.0, 1.0 - gap / bias)
    electrons = current / CHARGE * F0 * window
    occupation = np.zeros_like(gap)
    if temperature > 0:
        occupation = 1 / np.expm1(size * CHARGE / (BOLTZMANN * temperature))
    bath = GAMMA * size / QUANTUM * (occupation + (gap < 0))
    rates = strength[:bound] * (electrons + bath)
    rates[np.arange(bound), np.arange(bound)] = 0.0
    return rates


def breaking_rate(current, system, temperature=0.0, bias=BIAS):
    """Inverse mean time to leave the bound levels, from the ground level."""
    energy, strength, bound = system
    rates = transition_rates(current, energy, strength, bound,
                             temperature, bias)
    matrix = mp.matrix(bound, bound)
    for i in range(bound):
        for j in range(bound):
            matrix[i, j] = -mp.mpf(float(rates[i, j]))
        matrix[i, i] = mp.fsum(rates[i].tolist())
    times = mp.lu_solve(matrix, mp.ones(bound, 1))
    return 1 / times[0]


def exponent(rate_function, value):
    """Logarithmic slope of a rate at the given argument."""
    step = 1.001
    ratio = rate_function(value * step) / rate_function(value / step)
    return float(mp.log(ratio) / (2 * mp.log(step)))


def ladder(quanta, overtone=0.0):
    """Harmonic levels, with an optional weak two-quantum coupling."""
    size = quanta + 2
    strength = np.zeros((size, size))
    for n in range(size - 1):
        strength[n, n + 1] = strength[n + 1, n] = n + 1
    for n in range(size - 2):
        value = overtone * (n + 1) * (n + 2) / 2
        strength[n, n + 2] = strength[n + 2, n] = value
    return QUANTUM * np.arange(size), strength, quanta


def grid_levels(potential, kinetic, left, right, spacing):
    """Levels and relative coordinate strengths of -kinetic*d2/dy2 + V(y)."""
    y = np.arange(left, right, spacing)
    index = np.arange(len(y))
    distance = index[:, None] - index[None, :]
    safe = np.where(distance == 0, 1, distance)
    second = np.where(distance == 0, np.pi**2 / 3,
                      2.0 * (1 - 2 * (np.abs(distance) % 2)) / safe**2)
    hamiltonian = kinetic / spacing**2 * second + np.diag(potential(y))
    energy, states = np.linalg.eigh(hamiltonian)
    element = states.T @ (y[:, None] * states)
    return energy, element**2 / element[0, 1]**2


def pump_rate(current):
    return current / CHARGE * F0 * (1 - QUANTUM / BIAS)


def leading_rate(current, quanta=N_QUANTA):
    return quanta * GAMMA * (pump_rate(current) / GAMMA)**quanta


def closed_rate(current, quanta):
    up = pump_rate(current)
    down = GAMMA + current / CHARGE * F0 * (1 + QUANTUM / BIAS)
    x = up / down
    return 1 / sum((1 - x**(n + 1)) / ((1 - x) * (n + 1) * up * x**n)
                   for n in range(quanta))


# Zero-temperature phase space, counted from the occupations of the leads.
cell = 1e-5
electron = np.arange(-4, 6, cell) + cell / 2


def count(fermi_from, fermi_to, gap):
    allowed = (electron < fermi_from) & (electron - gap > fermi_to)
    return allowed.sum() * cell


assert abs(count(BIAS, 0, QUANTUM) - (BIAS - QUANTUM)) < 3 * cell
assert abs(count(BIAS, 0, -QUANTUM) - (BIAS + QUANTUM)) < 3 * cell
assert count(0, BIAS, QUANTUM) == 0 and count(0, BIAS, -QUANTUM) == 0
assert count(0, 0, QUANTUM) == 0
assert abs(count(0, 0, -QUANTUM) - QUANTUM) < 3 * cell

# Linear coupling: strength n+1 to the next level and no overtones.
level, strength = grid_levels(lambda y: QUANTUM / 2 * y**2, QUANTUM / 2,
                              -10, 10, 0.1)
ideal = ladder(N_QUANTA)
top = N_QUANTA + 1
assert np.allclose(strength[:top, :top], ideal[1][:top, :top], atol=1e-7)
assert np.allclose(np.diff(level[:top]), QUANTUM, atol=1e-8)

# Closed mean time against the full rate equations, also at strong pumping.
for quanta in (2, 5, N_QUANTA):
    for current in (1e-9, CURRENT, 3e-6):
        solved = float(breaking_rate(current, ladder(quanta)))
        assert abs(closed_rate(current, quanta) / solved - 1) < 1e-10

# Exponential decay and ladder populations from time evolution.
short = ladder(4)
test_current = 20e-9
rates = transition_rates(test_current, *short)
generator = rates[:, :4] - np.diag(rates.sum(axis=1))
time = 1 / float(breaking_rate(test_current, short))
evolved = expm(generator * time)[0]
assert abs(evolved.sum() - np.exp(-1)) < 1e-4
x_test = rates[0, 1] / rates[1, 0]
for n in range(4):
    assert abs(evolved[n] / evolved[0] / x_test**n - 1) < 3 * x_test

# Power law and its first correction at low current.
weak = CURRENT * 1e-4
for quanta in (2, 5, N_QUANTA):
    system = ladder(quanta)
    slope = exponent(lambda c: breaking_rate(c, system), weak)
    assert abs(slope - quanta) < 1e-3
    coefficient = ((quanta - 1) * (BIAS + QUANTUM) / (BIAS - QUANTUM)
                   + (2 * quanta - 1) / (quanta - 1))
    q = pump_rate(weak) / GAMMA
    deviation = float(breaking_rate(weak, system)) / leading_rate(weak, quanta)
    assert abs((1 - deviation) / q / coefficient - 1) < 1e-3

# Ohmic current raised through the bias instead of at fixed bias.
ohmic_slope = exponent(
    lambda v: breaking_rate(weak * v / BIAS, ideal, bias=v), BIAS)
assert abs(ohmic_slope - N_QUANTA * BIAS / (BIAS - QUANTUM)) < 5e-3

# Thermal quanta: half exponent at equal pumping, none at vanishing current.
occupation = 1 / np.expm1(QUANTUM * CHARGE / (BOLTZMANN * USE_TEMPERATURE))
thermal_current = CURRENT * GAMMA * occupation / pump_rate(CURRENT)


def warm_rate(current):
    return breaking_rate(current, ideal, USE_TEMPERATURE)


thermal_slope = exponent(warm_rate, thermal_current)
assert abs(thermal_slope - N_QUANTA / 2) < 0.05
assert abs(exponent(warm_rate, thermal_current * 1e-6)) < 1e-3

# A weak two-quantum channel halves the low-current exponent.
OVERTONE = 1e-3
two_step = ladder(N_QUANTA, OVERTONE)
two_step_slope = exponent(lambda c: breaking_rate(c, two_step),
                          CURRENT * 1e-8)
assert abs(two_step_slope - N_QUANTA / 2) < 1e-2

# Morse bond with the same fundamental and the same dissociation energy.
linear = 4 * BOND_ENERGY - 2 * QUANTUM
chi = (linear - np.sqrt(linear**2 - 4 * QUANTUM**2)) / 2
harmonic_quantum = QUANTUM + 2 * chi
depth = harmonic_quantum**2 / (4 * chi)


def morse_system(right):
    energy, strength = grid_levels(
        lambda y: depth * (1 - np.exp(-y))**2, chi, -1.5, right, 0.045)
    assert abs(energy[1] - energy[0] - QUANTUM) < 1e-6
    assert abs(depth - energy[0] - BOND_ENERGY) < 1e-6
    keep = int(np.sum(energy < depth + 3.0))
    return energy[:keep], strength[:keep, :keep], int(np.sum(energy < depth))


morse = morse_system(25.0)
morse_wide = morse_system(31.0)
morse_rate = breaking_rate(CURRENT, morse)
assert morse[2] == morse_wide[2]
assert abs(breaking_rate(CURRENT, morse_wide) / morse_rate - 1) < 0.02
morse_slope = exponent(lambda c: breaking_rate(c, morse), CURRENT)
morse_low_slope = exponent(lambda c: breaking_rate(c, morse), CURRENT * 1e-10)
assert abs(morse_low_slope - np.ceil(BOND_ENERGY / BIAS)) < 1e-2

# The same Morse levels with single-rung steps only.
rung = np.minimum(np.arange(len(morse[0])), morse[2])
single = np.abs(rung[:, None] - rung[None, :]) == 1
morse_single = (morse[0], morse[1] * single, morse[2])
single_rate = breaking_rate(CURRENT, morse_single)
single_slope = exponent(lambda c: breaking_rate(c, morse_single), weak)
assert abs(single_slope - morse[2]) < 0.05

# Worked example and the size of neglected effects.
rate = breaking_rate(CURRENT, ideal)
q = pump_rate(CURRENT) / GAMMA
coefficient = ((N_QUANTA - 1) * (BIAS + QUANTUM) / (BIAS - QUANTUM)
               + (2 * N_QUANTA - 1) / (N_QUANTA - 1))
CONDUCTIVITY = 0.3  # W/(m K), rough value for a porous glass
hot_radius = PATH_NM / 2 * 1e-9
heating = CURRENT * BIAS / (4 * np.pi * CONDUCTIVITY * hot_radius)
hot_rate = breaking_rate(CURRENT, ideal, USE_TEMPERATURE + heating)
field = BIAS / PATH_NM * 10  # V/nm to MV/cm
DIPOLE_LENGTH = 0.1  # nm, one elementary charge displaced
field_work = BIAS / PATH_NM * DIPOLE_LENGTH
assert BOND_ENERGY - field_work > (N_QUANTA - 1) * QUANTUM
LEAKAGE = 1e-6  # A/cm2
uniform_current = LEAKAGE * 1e-14  # through 1 nm2
uniform_log = (np.log10(N_QUANTA * GAMMA)
               + N_QUANTA * np.log10(pump_rate(uniform_current) / GAMMA))
dark_log = float(mp.log10(warm_rate(0.0)))

print(f"Quantum w = {QUANTUM:.2f} eV; quanta to break N = {N_QUANTA}")
print(f"Bond energy = {BOND_ENERGY:.2f} eV; bias V = {BIAS:.1f} V")
print(f"Lifetime = {LIFETIME*1e12:.0f} ps; gamma = {GAMMA:.2e} 1/s")
print(f"Amplitude ratio squared f0 = {F0:.1e}")
print(f"Inelastic fraction f0(1-w/V) = {F0*(1-QUANTUM/BIAS):.3e}")
print(f"Current = {CURRENT*1e9:.0f} nA = {CURRENT/CHARGE:.3e} electrons/s")
print(f"Pump rate u = {pump_rate(CURRENT):.3e} 1/s; u/gamma = {q:.4f}")
print(f"Correction coefficient C = {coefficient:.3f}; C u/gamma = "
      f"{coefficient*q:.3f}")
print("Ideal ladder, 0 K: current, full rate, leading law, local exponent")
for current in (10e-9, 20e-9, 50e-9, CURRENT):
    full = breaking_rate(current, ideal)
    slope = exponent(lambda c: breaking_rate(c, ideal), current)
    print(f"  {current*1e9:5.0f} nA  {float(full):.3e} 1/s  "
          f"{leading_rate(current):.3e} 1/s  {slope:.3f}")
print(f"Mean breaking time at {CURRENT*1e9:.0f} nA = {float(1/rate):.3e} s"
      f" = {float(1/rate)/3600:.2f} h")
print(f"Low-current exponent, ohmic bias sweep = {ohmic_slope:.3f}")
print(f"Temperature of use = {USE_TEMPERATURE:.0f} K; n_B = {occupation:.3e}")
print(f"Rate factor at temperature of use = "
      f"{float(warm_rate(CURRENT)/rate):.3f}")
print(f"Current where thermal and electron pumping match = "
      f"{thermal_current*1e9:.3f} nA; exponent there = {thermal_slope:.3f}")
print(f"Thermal conductivity = {CONDUCTIVITY:.1f} W/(m K); hot radius = "
      f"{hot_radius*1e9:.1f} nm")
print(f"Self-heating = {heating:.1f} K; rate factor with it = "
      f"{float(hot_rate/rate):.3f}")
print(f"Path length = {PATH_NM:.1f} nm; field = {field:.1f} MV/cm")
print(f"Field work over {DIPOLE_LENGTH:.1f} nm = {field_work:.3f} eV")
print(f"Two-quantum relative strength = {OVERTONE:.1e}; rate factor = "
      f"{float(breaking_rate(CURRENT, two_step)/rate):.3f}")
print(f"Low-current exponent with two-quantum channel = {two_step_slope:.3f}")
print(f"Morse depth = {depth:.4f} eV; bound levels = {morse[2]}")
print(f"Morse 0-2 strength relative to 0-1 = {morse[1][0, 2]:.4f}")
print(f"Morse, single-rung steps: rate = {float(single_rate):.3e} 1/s")
print(f"Morse, single-rung steps: low-current exponent = {single_slope:.3f}")
print(f"Morse, all steps: rate = {float(morse_rate):.3e} 1/s")
print(f"Morse, all steps: rate / ideal rate = {float(morse_rate/rate):.3e}")
print(f"Morse, all steps: exponent at {CURRENT*1e9:.0f} nA = "
      f"{morse_slope:.3f}")
print(f"Morse, all steps: low-current exponent = {morse_low_slope:.3f}")
print(f"Uniform leakage = {LEAKAGE:.1e} A/cm2; through 1 nm2 = "
      f"{uniform_current:.1e} A")
print(f"log10(rate in 1/s), uniform leakage, 0 K = {uniform_log:.1f}")
print(f"log10(rate in 1/s), no current, {USE_TEMPERATURE:.0f} K = "
      f"{dark_log:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Quantum w = 0.25 eV; quanta to break N = 12
Bond energy = 3.00 eV; bias V = 2.0 V
Lifetime = 100 ps; gamma = 1.00e+10 1/s
Amplitude ratio squared f0 = 1.0e-03
Inelastic fraction f0(1-w/V) = 8.750e-04
Current = 100 nA = 6.242e+11 electrons/s
Pump rate u = 5.461e+08 1/s; u/gamma = 0.0546
Correction coefficient C = 16.234; C u/gamma = 0.887
Ideal ladder, 0 K: current, full rate, leading law, local exponent
     10 nA  7.734e-17 1/s  8.448e-17 1/s  11.912
     20 nA  2.902e-13 1/s  3.460e-13 1/s  11.825
     50 nA  1.334e-08 1/s  2.062e-08 1/s  11.572
    100 nA  3.589e-05 1/s  8.448e-05 1/s  11.173
Mean breaking time at 100 nA = 2.787e+04 s = 7.74 h
Low-current exponent, ohmic bias sweep = 13.714
Temperature of use = 378 K; n_B = 4.645e-04
Rate factor at temperature of use = 1.101
Current where thermal and electron pumping match = 0.851 nA; exponent there = 5.992
Thermal conductivity = 0.3 W/(m K); hot radius = 2.0 nm
Self-heating = 26.5 K; rate factor with it = 1.172
Path length = 4.0 nm; field = 5.0 MV/cm
Field work over 0.1 nm = 0.050 eV
Two-quantum relative strength = 1.0e-03; rate factor = 1.637
Low-current exponent with two-quantum channel = 6.000
Morse depth = 3.1291 eV; bound levels = 24
Morse 0-2 strength relative to 0-1 = 0.0109
Morse, single-rung steps: rate = 6.473e-12 1/s
Morse, single-rung steps: low-current exponent = 23.999
Morse, all steps: rate = 5.443e-05 1/s
Morse, all steps: rate / ideal rate = 1.517e+00
Morse, all steps: exponent at 100 nA = 7.257
Morse, all steps: low-current exponent = 2.000
Uniform leakage = 1.0e-06 A/cm2; through 1 nm2 = 1.0e-20 A
log10(rate in 1/s), uniform leakage, 0 K = -160.1
log10(rate in 1/s), no current, 378 K = -28.9
ALL CHECKS PASSED
```
